# Why electron affinities do not fix a band offset: a numerical check

```python
"""
RESULT UNDER TEST
Electron affinity depends on the facet, so Anderson's rule (offset = chi_A - chi_B)
has no unique value for two given crystals. The joined offset equals
    chi_A - chi_B + 4 pi e^2 * integral z [n_AB - n_A - n_B] dz,
and for isovalent square crystals with a common lattice and unrelaxed atoms it is
nearly independent of orientation. To second order in the difference of well depths
it also follows from replacing single rows in a bulk host, with no vacuum anywhere.

MODEL AND SYMBOLS
Electrons move in (x, z); all charge is uniform in y, as for layers of height
THICKNESS stacked without gaps.
Each atom has two electrons, an attractive Gaussian well (depth, WELL), and a
Gaussian ion charge (ION) that neutralises the electrons. The Hartree potential is
self-consistent. chi = vacuum level - conduction edge; n = electron density.
Offset = conduction edge of B minus that of A. Units: eV and angstrom.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.fft import next_fast_len
from scipy.integrate import trapezoid
from scipy.linalg import eigh

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
KINETIC = HARTREE * BOHR**2 / 2       # hbar^2/(2m), eV angstrom^2
E2 = HARTREE * BOHR                   # e^2/(4 pi eps0), eV angstrom
LATTICE, THICKNESS, WELL, ION = 4.0, 3.0, 1.0, 0.75
DEPTH_A, DEPTH_B = 17.0, 14.0
HOST = (DEPTH_A + DEPTH_B) / 2
CUTOFF = 45.0


def even_grid(minimum):
    return 2 * next_fast_len(minimum // 2 + 1)


def solve(width, length, atoms, kx_count, kz_count=1, cutoff=CUTOFF):
    """Self-consistent plane-wave solution; atoms has columns x, z, depth.
    Every structure used has inversion symmetry, so Fourier coefficients are real."""
    area, pairs = width * length, len(atoms)
    shape = tuple(even_grid(int(4 * (np.sqrt(cutoff / KINETIC) * side
                                    / (2 * np.pi) + 1)))
                  for side in (width, length))
    gx = 2 * np.pi * np.fft.fftfreq(shape[0]) * shape[0] / width
    gz = 2 * np.pi * np.fft.fftfreq(shape[1]) * shape[1] / length
    g2 = gx[:, None]**2 + gz[None, :]**2
    phase = np.exp(-1j * (gx[:, None, None] * atoms[:, 0]
                          + gz[None, :, None] * atoms[:, 1]))
    short = (-(2 * np.pi * WELL**2 / area) * np.exp(-g2 * WELL**2 / 2)
             * (phase @ atoms[:, 2]).real)
    ion_density = (2 / (area * THICKNESS) * np.exp(-g2 * ION**2 / 2)
                   * phase.sum(axis=-1).real)
    coulomb = np.zeros(shape)
    coulomb[g2 > 0] = 4 * np.pi * E2 / g2[g2 > 0]

    def basis(kx, kz):
        energy = KINETIC * ((gx + 2 * np.pi * kx / width)[:, None]**2
                            + (gz + 2 * np.pi * kz / length)[None, :]**2)
        ix, iz = np.nonzero(energy < cutoff)
        index = (((ix[:, None] - ix) % shape[0]) * shape[1]
                 + (iz[:, None] - iz) % shape[1])
        return energy[ix, iz], ix, iz, index

    def states(potential, base):
        matrix = potential.ravel()[base[3]]
        matrix[np.diag_indices_from(matrix)] += base[0]
        return eigh(matrix, subset_by_index=[0, pairs],
                    overwrite_a=True, check_finite=False)

    bases = [basis((i + 0.5) / (2 * kx_count),
                   (j / kz_count + 0.5) % 1 - 0.5 if kz_count > 1 else 0.0)
             for i in range(kx_count) for j in range(kz_count)]
    hartree = np.zeros(shape)
    old_v, old_r = [], []
    for _ in range(60):
        total = np.zeros(shape)
        top, bottom = -np.inf, np.inf
        for base in bases:
            energy, vectors = states(short + hartree, base)
            top, bottom = max(top, energy[pairs - 1]), min(bottom, energy[pairs])
            waves = np.zeros((pairs,) + shape)
            waves[:, base[1], base[2]] = vectors[:, :pairs].T
            orbitals = np.fft.ifft2(waves) * (shape[0] * shape[1])
            total += (np.abs(orbitals)**2).sum(axis=0)
        density = 2 * total / (len(bases) * area * THICKNESS)
        density_g = np.fft.fft2(density).real / (shape[0] * shape[1])
        residual = (coulomb * (density_g - ion_density) - hartree).ravel()
        if np.abs(residual).sum() < 1e-5:
            break
        old_v.append(hartree.ravel().copy())
        old_r.append(residual)
        old_v, old_r = old_v[-7:], old_r[-7:]
        update = old_v[-1] + 0.5 * residual
        if len(old_r) > 1:
            dv, dr = np.diff(old_v, axis=0), np.diff(old_r, axis=0)
            weights = np.linalg.lstsq(dr.T, residual, rcond=None)[0]
            update = update - (dv + 0.5 * dr).T @ weights
        hartree = update.reshape(shape)
    else:
        raise RuntimeError("self-consistency not reached")
    assert bottom - top > 0.2, "the structure must remain insulating"
    return SimpleNamespace(potential=short + hartree, gz=gz, length=length,
                           z=np.arange(shape[1]) * length / shape[1],
                           planar=density.mean(axis=0), gap=bottom - top,
                           basis=basis, states=states)


def bulk_edges(depth, cutoff=CUTOFF):
    """Valence and conduction edges measured from the mean potential."""
    bulk = solve(LATTICE, LATTICE, np.array([[0.0, 0.0, depth]]), 4, 8, cutoff)
    levels = np.array([bulk.states(bulk.potential, bulk.basis(i / 16, j / 16))[0]
                       for i in range(9) for j in range(9)])
    levels -= bulk.potential[0, 0]
    return levels[:, 0].max(), levels[:, 1].min()


# width of surface cell, row spacing, lateral shift per row, rows per slab, k points
FACETS = {"(10)": (LATTICE, LATTICE, 0.0, 7, 4),
          "(11)": (LATTICE * np.sqrt(2), LATTICE / np.sqrt(2), 0.5, 9, 3)}


def make_atoms(facet, first, second, count=None, inward=0.0):
    """First slab is centred at z=0, second at half the cell; None means vacuum."""
    width, spacing, lateral, default, _ = FACETS[facet]
    count = count or default
    half = count // 2
    atoms = []
    for row in range(-half, 2 * count - half):
        depth = first if row <= half else second
        if depth is None:
            continue
        z = row * spacing
        if row == half + 1:
            z += inward
        if row == 2 * count - half - 1:
            z -= inward
        atoms.append([(row % 2) * lateral * width, z, depth])
    return np.array(atoms), 2 * count * spacing


def run(facet, first, second, count=None, inward=0.0, cutoff=CUTOFF):
    atoms, length = make_atoms(facet, first, second, count, inward)
    return solve(FACETS[facet][0], length, atoms, FACETS[facet][4], cutoff=cutoff)


def center_difference(solution, facet):
    """Mean potential at z=0 minus that at half the cell, averaged over one row."""
    box = np.sinc(solution.gz * FACETS[facet][1] / (2 * np.pi))
    phases = 1 - np.cos(solution.gz * solution.length / 2)
    return float(np.sum(solution.potential[0] * box * phases))


valence_a, conduction_a = bulk_edges(DEPTH_A)
valence_b, conduction_b = bulk_edges(DEPTH_B)
assert conduction_a > valence_a and conduction_b > valence_b

results = {}
for facet in FACETS:
    slab_a, slab_b = run(facet, DEPTH_A, None), run(facet, None, DEPTH_B)
    joined = run(facet, DEPTH_A, DEPTH_B)
    chi_a = -center_difference(slab_a, facet) - conduction_a
    chi_b = center_difference(slab_b, facet) - conduction_b
    step = center_difference(joined, facet)
    offset = conduction_b - conduction_a - step

    # Rearranged charge: real-space moment against the difference of alignments.
    half = len(joined.z) // 2 + 1
    z = joined.z[:half]
    change = (joined.planar - slab_a.planar - slab_b.planar)[:half]
    correction = 4 * np.pi * E2 * trapezoid(z * change, z)
    identity_error = offset - (chi_a - chi_b) - correction
    assert abs(identity_error) < 0.005

    # Bulk route: one substituted row in an average host, without any vacuum.
    profiles = []
    for depth in (DEPTH_A, DEPTH_B):
        atoms, length = make_atoms(facet, HOST, HOST)
        atoms[FACETS[facet][3] // 2, 2] = depth
        profiles.append(solve(FACETS[facet][0], length, atoms,
                              FACETS[facet][4]).planar[:half])
    second_moment = 2 * trapezoid(z**2 * (profiles[0] - profiles[1]), z)
    short_step = -2 * np.pi * WELL**2 * (DEPTH_A - DEPTH_B) / LATTICE**2
    bulk_step = short_step - 2 * np.pi * E2 * second_moment / FACETS[facet][1]
    # The tolerance allows for the third-order response to unequal well depths.
    assert abs(bulk_step - step) < 0.03
    results[facet] = SimpleNamespace(
        chi_a=chi_a, chi_b=chi_b, step=step, offset=offset, correction=correction,
        identity_error=identity_error, bulk_step=bulk_step, gap=joined.gap)

first, second = results["(10)"], results["(11)"]
facet_a, facet_b = first.chi_a - second.chi_a, first.chi_b - second.chi_b
predictions = {(f, g): results[f].chi_a - results[g].chi_b
               for f in FACETS for g in FACETS}
spread = max(predictions.values()) - min(predictions.values())
joined_variation = abs(first.offset - second.offset)

# A thicker slab and a larger basis measure the numerical error of an affinity.
fine_slab = run("(11)", None, DEPTH_B, count=11, cutoff=60.0)
fine_chi = center_difference(fine_slab, "(11)") - bulk_edges(DEPTH_B, 60.0)[1]
numerical_change = fine_chi - second.chi_b
assert abs(numerical_change) < 0.015
assert joined_variation < 0.03
assert spread > 3 * max(joined_variation, abs(numerical_change))

# Neglected effects: motion of B's end row and band bending by doping.
MOVE = 0.1
moved_slab = run("(11)", None, DEPTH_B, inward=MOVE)
moved_joined = run("(11)", DEPTH_A, DEPTH_B, inward=MOVE)
chi_move = center_difference(moved_slab, "(11)") - conduction_b - second.chi_b
offset_move = second.step - center_difference(moved_joined, "(11)")
TEMPERATURE, DOPING, PERMITTIVITY, BUILT_IN = 300.0, 1e17, 9.0, 0.5
thermal = sc.k * TEMPERATURE / sc.e
field = np.sqrt(2 * sc.e * DOPING * 1e6 * BUILT_IN / (PERMITTIVITY * sc.epsilon_0))

print(f"lattice constant: {LATTICE:.2f} angstrom")
print(f"charge thickness in y: {THICKNESS:.2f} angstrom")
print(f"Gaussian widths, well and ion: {WELL:.2f}, {ION:.2f} angstrom")
print(f"well depths, A and B: {DEPTH_A:.1f}, {DEPTH_B:.1f} eV")
print(f"plane-wave cutoff: {CUTOFF:.1f} eV")
print(f"A bulk edges from mean, valence and conduction: "
      f"{valence_a:.3f}, {conduction_a:.3f} eV")
print(f"B bulk edges from mean, valence and conduction: "
      f"{valence_b:.3f}, {conduction_b:.3f} eV")
print(f"bulk gaps, A and B: {conduction_a - valence_a:.3f}, "
      f"{conduction_b - valence_b:.3f} eV")
for facet, r in results.items():
    print(f"{facet} rows per slab: {FACETS[facet][3]}")
    print(f"{facet} affinities, A and B: {r.chi_a:.3f}, {r.chi_b:.3f} eV")
    print(f"{facet} matched-facet Anderson offset: {r.chi_a - r.chi_b:.3f} eV")
    print(f"{facet} rearranged-charge correction: {r.correction:.3f} eV")
    print(f"{facet} joined conduction offset: {r.offset:.3f} eV")
    print(f"{facet} joined mean-potential step A-B: {r.step:.4f} eV")
    print(f"{facet} step from row substitution: {r.bulk_step:.4f} eV")
    print(f"{facet} error of charge-moment relation: {r.identity_error:.5f} eV")
    print(f"{facet} gap of joined supercell: {r.gap:.3f} eV")
print(f"affinity (10) minus (11), A: {facet_a:.3f} eV")
print(f"affinity (10) minus (11), B: {facet_b:.3f} eV")
for (f, g), value in predictions.items():
    print(f"Anderson offset, A{f} with B{g}: {value:.3f} eV")
print(f"spread of four Anderson offsets: {spread:.3f} eV")
print(f"change of matched Anderson offset, (10)-(11): {facet_a - facet_b:.4f} eV")
print(f"facet variation of joined offset: {joined_variation:.4f} eV")
print(f"joined (10) offset in atomic units: {first.offset / HARTREE:.5f} hartree")
print(f"affinity change, thicker slab and larger basis: {numerical_change:.4f} eV")
print(f"test displacement of B end row into B: {MOVE:.2f} angstrom")
print(f"resulting change of B(11) affinity: {chi_move:.4f} eV")
print(f"resulting change of joined (11) offset: {offset_move:.4f} eV")
print(f"temperature and thermal energy: {TEMPERATURE:.0f} K, {thermal:.5f} eV")
print(f"thermal current factor for Anderson spread: {np.exp(spread / thermal):.3g}")
print(f"doping and relative permittivity: {DOPING:.1e} cm^-3, {PERMITTIVITY:.1f}")
print(f"assumed band bending: {BUILT_IN:.2f} eV")
print(f"depletion field: {field / 1e8:.3f} MV/cm")
print(f"band bending across 1 nm: {field * 1e-9:.4f} eV")
print("no test failed")
```

Printed output:

```
lattice constant: 4.00 angstrom
charge thickness in y: 3.00 angstrom
Gaussian widths, well and ion: 1.00, 0.75 angstrom
well depths, A and B: 17.0, 14.0 eV
plane-wave cutoff: 45.0 eV
A bulk edges from mean, valence and conduction: -0.310, 3.570 eV
B bulk edges from mean, valence and conduction: 0.363, 3.507 eV
bulk gaps, A and B: 3.880, 3.145 eV
(10) rows per slab: 7
(10) affinities, A and B: 2.879, 2.039 eV
(10) matched-facet Anderson offset: 0.840 eV
(10) rearranged-charge correction: -0.309 eV
(10) joined conduction offset: 0.531 eV
(10) joined mean-potential step A-B: -0.5933 eV
(10) step from row substitution: -0.5996 eV
(10) error of charge-moment relation: 0.00002 eV
(10) gap of joined supercell: 2.805 eV
(11) rows per slab: 9
(11) affinities, A and B: 2.846, 2.008 eV
(11) matched-facet Anderson offset: 0.838 eV
(11) rearranged-charge correction: -0.307 eV
(11) joined conduction offset: 0.531 eV
(11) joined mean-potential step A-B: -0.5936 eV
(11) step from row substitution: -0.6000 eV
(11) error of charge-moment relation: 0.00002 eV
(11) gap of joined supercell: 2.808 eV
affinity (10) minus (11), A: 0.032 eV
affinity (10) minus (11), B: 0.031 eV
Anderson offset, A(10) with B(10): 0.840 eV
Anderson offset, A(10) with B(11): 0.870 eV
Anderson offset, A(11) with B(10): 0.807 eV
Anderson offset, A(11) with B(11): 0.838 eV
spread of four Anderson offsets: 0.063 eV
change of matched Anderson offset, (10)-(11): 0.0016 eV
facet variation of joined offset: 0.0003 eV
joined (10) offset in atomic units: 0.01950 hartree
affinity change, thicker slab and larger basis: -0.0015 eV
test displacement of B end row into B: 0.10 angstrom
resulting change of B(11) affinity: 0.0011 eV
resulting change of joined (11) offset: 0.0215 eV
temperature and thermal energy: 300 K, 0.02585 eV
thermal current factor for Anderson spread: 11.4
doping and relative permittivity: 1.0e+17 cm^-3, 9.0
assumed band bending: 0.50 eV
depletion field: 0.142 MV/cm
band bending across 1 nm: 0.0142 eV
no test failed
```
